# The Lesser Screened Interaction and the Bosonic Fluctuation-Dissipation Theorem: a program that tests the result

```python
# Result under test: W_less = W_ret P_less W_adv for the screened interaction,
# and in equilibrium W_less = n_B (W_ret - W_adv).
# P: irreducible polarization, v: bare interaction, W = v + v P W on the contour.
# less/greater: the two orderings; ret/adv: retarded/advanced components.
# Energies in Hartree (Ha), times in atomic units, hbar = e = 1.
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.special import expit

HA_TO_K = physical_constants["hartree-kelvin relationship"][0]
HA_TO_EV = physical_constants["Hartree energy in eV"][0]

# ---------- two sites between two wide-band leads ----------
kT = 0.01
h = np.array([[-0.01, -0.02], [-0.02, 0.01]])
gamma = np.array([0.01, 0.02])
v = np.array([[0.05, 0.02], [0.02, 0.05]])
equal_mu = np.array([0.0, 0.0])
biased_mu = np.array([0.03, -0.03])

# energy grid: E = 0.01 sinh(x), trapezoidal rule in x
x_grid = np.linspace(-14, 14, 8001)
energies = 0.01 * np.sinh(x_grid)
measure = 0.01 * np.cosh(x_grid) * (x_grid[1] - x_grid[0]) / (2 * np.pi)


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def greens(energy, mu):
    ret = np.linalg.inv(energy[:, None, None] * np.eye(2) - h
                        + 0.5j * np.diag(gamma))
    adv = dagger(ret)
    scaled = (energy[:, None] - mu) / kT
    less = 1j * (ret * (gamma * expit(-scaled))[:, None, :]) @ adv
    greater = -1j * (ret * (gamma * expit(scaled))[:, None, :]) @ adv
    return ret, adv, less, greater


def bubble(first, second):
    return -2j * np.einsum("e,eij,eji->ij", measure, first, second)


def polarization(omega, mu):
    r1, a1, l1, g1 = greens(energies + omega, mu)
    r0, a0, l0, g0 = greens(energies, mu)
    return bubble(l1, g0), bubble(g1, l0), bubble(r1, l0) + bubble(l1, a0)


def relative(a, b):
    return np.max(np.abs(a - b)) / np.max(np.abs(b))


def screened(omega, mu):
    """Solve the forward/backward matrix equation and the retarded equation."""
    p_less, p_greater, p_ret = polarization(omega, mu)
    assert relative(p_ret - dagger(p_ret) + p_less, p_greater) < 1e-7
    branch_sign = np.diag([1.0, 1.0, -1.0, -1.0])
    p_branch = np.block([[p_less + p_ret, p_less],
                         [p_greater, p_greater - p_ret]])
    v_branch = np.kron(np.eye(2), v)
    w_branch = np.linalg.solve(np.eye(4) - v_branch @ p_branch @ branch_sign,
                               v_branch @ branch_sign)
    w_ret = np.linalg.solve(np.eye(2) - v @ p_ret, v)
    return p_less, p_greater, p_ret, w_ret, w_branch[:2, 2:], w_branch[2:, :2]


def bose(omega, temperature):
    return 1 / np.expm1(omega / temperature)


def show(label, matrix):
    for i in range(2):
        row = "  ".join(f"{z.real:+.5g}{z.imag:+.5g}i" for z in matrix[i])
        print(f"{label} row {i + 1}: {row}")


print(f"kT = {kT} Ha = {kT * HA_TO_K:.1f} K")
print(f"site energies = {h[0, 0]}, {h[1, 1]} Ha; hopping = {h[0, 1]} Ha")
print(f"lead widths = {gamma[0]}, {gamma[1]} Ha")
print(f"v11 = v22 = {v[0, 0]} Ha; v12 = {v[0, 1]} Ha")
print(f"biased lead potentials = {biased_mu[0]}, {biased_mu[1]} Ha")

sample = 0.02
print(f"sample frequency = {sample} Ha; n_B = {bose(sample, kT):.6f}")
worst_product = worst_fdt = 0.0
effective = []
for name, mu in (("equilibrium", equal_mu), ("biased", biased_mu)):
    for omega in (-0.05, -0.02, 0.005, 0.02, 0.05, 0.1):
        p_less, p_greater, p_ret, w_ret, w_less, w_greater = screened(omega, mu)
        w_adv = dagger(w_ret)
        product = w_ret @ p_less @ w_adv
        worst_product = max(worst_product, relative(product, w_less),
                            relative(w_ret @ p_greater @ w_adv, w_greater))
        assert relative(w_ret @ (p_ret - dagger(p_ret)) @ w_adv,
                        w_ret - w_adv) < 1e-9
        spectrum = 1j * w_less
        assert relative(dagger(spectrum), spectrum) < 1e-7
        hermitian = (spectrum + dagger(spectrum)) / 2
        assert np.linalg.eigvalsh(hermitian)[0] > -1e-11
        if name == "equilibrium":
            assert relative(np.exp(omega / kT) * p_less, p_greater) < 1e-7
            worst_fdt = max(worst_fdt, relative(
                bose(omega, kT) * (w_ret - w_adv), w_less))
        elif omega > 0:
            ratio = (w_less[0, 0] / (w_ret - w_adv)[0, 0]).real
            effective.append((omega, ratio, omega / np.log1p(1 / ratio)))
        if omega == sample:
            print(f"{name}, matrices at the sample frequency:")
            show("P_less (1/Ha)", p_less)
            show("P_ret (1/Ha)", p_ret)
            show("W_ret (Ha)", w_ret)
            show("W_less (Ha)", w_less)
            if name == "equilibrium":
                print(f"i W_less 11 = {spectrum[0, 0].real:.6f} Ha"
                      f" = {spectrum[0, 0].real * HA_TO_EV:.5f} eV")
            else:
                order_error = relative(w_adv @ p_less @ w_ret, w_less)
assert worst_product < 1e-7 and worst_fdt < 1e-7
assert order_error > 1e-4
print(f"largest relative error, product formula: {worst_product:.1e}")
print(f"largest relative error, equilibrium theorem: {worst_fdt:.1e}")
print(f"biased, relative error with ret/adv swapped: {order_error:.4f}")
for omega, ratio, temperature in effective:
    print(f"biased, w={omega} Ha: ratio={ratio:.5f},"
          f" n_B={bose(omega, kT):.5f}, kT_eff={temperature:.5f} Ha")
assert abs(effective[1][1] / bose(effective[1][0], kT) - 1) > 0.05

# zero frequency: regular limit of the equilibrium theorem
step = 2e-5
upper, lower = screened(step, equal_mu)[3], screened(-step, equal_mu)[3]
slope = ((upper - dagger(upper)) - (lower - dagger(lower))) / (2 * step)
zero_less = screened(0.0, equal_mu)[4]
assert relative(kT * slope, zero_less) < 1e-4
print(f"equilibrium, i W_less 11 at w=0: {(1j * zero_less[0, 0]).real:.6f} Ha")
print(f"same from kT times slope: {(1j * kT * slope[0, 0]).real:.6f} Ha")


# ---------- solutions on a discretized time contour ----------
def dyson(p, weights, bare):
    return np.linalg.solve(np.eye(len(p)) - (bare @ p) * weights,
                           bare / weights)


def trapezoid(points):
    weights = np.full(len(points), points[1] - points[0])
    weights[[0, -1]] /= 2
    return weights


def real_time_product(p_less, p_greater, later, weights, bare, extra=0):
    p_ret = np.where(later, p_greater - p_less, 0)
    p_adv = np.where(later.T, p_less - p_greater, 0)
    w_ret, w_adv = dyson(p_ret, weights, bare), dyson(p_adv, weights, bare)
    return (w_ret * weights) @ (p_less + extra) @ (weights[:, None] * w_adv)


# isolated sites: uncorrelated initial state not stationary under h
times = np.linspace(0, 100, 51)
evolution = np.array([expm(-1j * h * t) for t in times])
occupation = np.diag([0.9, 0.2])
size = 2 * len(times)
g_less = 1j * np.einsum("tia,ab,sjb->tisj", evolution, occupation,
                        evolution.conj()).reshape(size, size)
g_greater = -1j * np.einsum("tia,ab,sjb->tisj", evolution,
                            np.eye(2) - occupation,
                            evolution.conj()).reshape(size, size)
p_less, p_greater = -2j * g_less * g_greater.T, -2j * g_greater * g_less.T
site_times = np.repeat(times, 2)
later = site_times[:, None] > site_times[None, :]
weights = np.repeat(trapezoid(times), 2)
bare = np.kron(np.eye(len(times)), v)
p_contour = np.block([[np.where(later, p_greater, p_less), p_less],
                      [p_greater, np.where(later, p_less, p_greater)]])
w_contour = dyson(p_contour, np.concatenate([weights, -weights]),
                  np.kron(np.eye(2), bare))
quench_error = relative(real_time_product(p_less, p_greater, later, weights,
                                          bare), w_contour[:size, size:])
assert quench_error < 1e-9
print(f"nonstationary two-time test, relative error: {quench_error:.1e}")

# thermal dimer: density difference, level gap, interaction u
gap, beta, u = 1.0, 2.0, 0.5
f_low, f_high = expit(beta * gap / 2), expit(-beta * gap / 2)
up, down = 2 * f_low * (1 - f_high), 2 * f_high * (1 - f_low)
strength = up - down
mode = np.sqrt(gap**2 + 2 * strength * gap * u)
mode_weight = u**2 * strength * gap / mode
n_mode = bose(mode, 1 / beta)


def thermal_contour(intervals):
    t = np.linspace(0, 4, intervals + 1)
    tau = np.linspace(0, beta, intervals + 1)
    n = len(t)
    z = np.concatenate([t, t, -1j * tau])
    place = np.concatenate([np.arange(n), 2 * n - 1 - np.arange(n),
                            2 * n + np.arange(n)])
    dz = z[:, None] - z[None, :]
    forward, backward = np.exp(-1j * gap * dz), np.exp(1j * gap * dz)
    greater = -1j * (up * forward + down * backward)
    less = -1j * (down * forward + up * backward)
    p = np.where(place[:, None] > place[None, :], greater, less)
    wt, wv = trapezoid(t), -1j * trapezoid(tau)
    full = dyson(p, np.concatenate([wt, -wt, wv]), u * np.eye(3 * n))
    full_less = full[:n, n:2 * n]
    dt = t[:, None] - t[None, :]
    closed = -1j * mode_weight * (n_mode * np.exp(-1j * mode * dt)
                                  + (1 + n_mode) * np.exp(1j * mode * dt))
    w_track = dyson(p[2 * n:, 2 * n:], wv, u * np.eye(n))
    extra = ((p[:n, 2 * n:] * wv) @ w_track
             @ (wv[:, None] * p[2 * n:, :n]))
    args = (less[:n, :n], greater[:n, :n], dt > 0, wt, u * np.eye(n))
    return (relative(full_less, closed),
            relative(real_time_product(*args, extra), full_less),
            relative(real_time_product(*args), closed))


coarse, fine = thermal_contour(100), thermal_contour(200)
assert fine[0] < 2e-3 and 3.3 < coarse[0] / fine[0] < 4.7
assert fine[1] < 1e-8
assert fine[2] > 0.05
print(f"dimer: gap={gap} Ha, kT={1 / beta} Ha, u={u} Ha")
print(f"dimer: screened mode={mode:.6f} Ha, n_B(mode)={n_mode:.6f}")
print(f"full contour vs equilibrium, relative error: {fine[0]:.2e}")
print(f"error ratio on halving the steps: {coarse[0] / fine[0]:.3f}")
print(f"product with track term, relative error: {fine[1]:.1e}")
print(f"product without track term, relative error: {fine[2]:.4f}")

# weakly damped mode: area of i W_less / (2 pi) around the positive mode frequency
expected_area = mode_weight * n_mode
areas = []
for damping in (1e-3, 1e-4):
    limit = np.arctan(0.1 / damping)
    angle = np.linspace(-limit, limit, 40001)
    omega = mode + damping * np.tan(angle)
    p_ret = 2 * strength * gap / ((omega + 1j * damping)**2 - gap**2)
    p_less = bose(omega, 1 / beta) * 2j * p_ret.imag
    w_ret = u / (1 - u * p_ret)
    integrand = (1j * w_ret * p_less * w_ret.conj()).real
    jacobian = damping / np.cos(angle)**2
    area = np.trapezoid(integrand * jacobian, angle) if hasattr(
        np, "trapezoid") else np.trapz(integrand * jacobian, angle)
    areas.append(area / (2 * np.pi))
    print(f"mode area at damping {damping} Ha: {areas[-1]:.6f} Ha^2")
assert abs(areas[1] / expected_area - 1) < 2e-3
assert abs(areas[1] - expected_area) < abs(areas[0] - expected_area)
print(f"undamped equilibrium mode area: {expected_area:.6f} Ha^2")
print("no test failed")
```

Printed output:

```
kT = 0.01 Ha = 3157.8 K
site energies = -0.01, 0.01 Ha; hopping = -0.02 Ha
lead widths = 0.01, 0.02 Ha
v11 = v22 = 0.05 Ha; v12 = 0.02 Ha
biased lead potentials = 0.03, -0.03 Ha
sample frequency = 0.02 Ha; n_B = 0.156518
equilibrium, matrices at the sample frequency:
P_less (1/Ha) row 1: +4.1762e-18-3.2932i  +2.7143e-19-0.35551i
P_less (1/Ha) row 2: -7.3486e-19-0.35551i  +3.2292e-19-2.2217i
P_ret (1/Ha) row 1: -17.732-10.52i  +11.51-1.1357i
P_ret (1/Ha) row 2: +11.51-1.1357i  -16.429-7.0973i
W_ret (Ha) row 1: +0.027019-0.011765i  +0.012193-0.0090632i
W_ret (Ha) row 2: +0.012193-0.0090632i  +0.029166-0.010226i
W_less (Ha) row 1: +2.5514e-17-0.0036829i  +8.5402e-18-0.0028371i
W_less (Ha) row 2: +1.4639e-17-0.0028371i  +8.8673e-19-0.0032011i
i W_less 11 = 0.003683 Ha = 0.10022 eV
biased, matrices at the sample frequency:
P_less (1/Ha) row 1: +1.1103e-17-6.0334i  -0.633-2.5866i
P_less (1/Ha) row 2: +0.633-2.5866i  +6.4906e-18-4.1935i
P_ret (1/Ha) row 1: -13.254-11.875i  +10.625+5.0089i
P_ret (1/Ha) row 2: +10.677+2.389i  -14.04-6.7435i
W_ret (Ha) row 1: +0.033375-0.012521i  +0.018438-0.0055339i
W_ret (Ha) row 2: +0.017241-0.0076477i  +0.035175-0.0080568i
W_less (Ha) row 1: -3.3723e-18-0.012704i  -0.00086046-0.011048i
W_less (Ha) row 2: +0.00086046-0.011048i  +3.792e-18-0.010898i
largest relative error, product formula: 7.5e-15
largest relative error, equilibrium theorem: 1.8e-14
biased, relative error with ret/adv swapped: 0.1321
biased, w=0.005 Ha: ratio=3.02966, n_B=1.54149, kT_eff=0.01753 Ha
biased, w=0.02 Ha: ratio=0.50732, n_B=0.15652, kT_eff=0.01837 Ha
biased, w=0.05 Ha: ratio=0.07970, n_B=0.00678, kT_eff=0.01919 Ha
biased, w=0.1 Ha: ratio=0.00145, n_B=0.00005, kT_eff=0.01530 Ha
equilibrium, i W_less 11 at w=0: 0.014288 Ha
same from kT times slope: 0.014288 Ha
nonstationary two-time test, relative error: 1.3e-15
dimer: gap=1.0 Ha, kT=0.5 Ha, u=0.5 Ha
dimer: screened mode=1.387168 Ha, n_B(mode)=0.066543
full contour vs equilibrium, relative error: 1.26e-04
error ratio on halving the steps: 4.001
product with track term, relative error: 3.1e-15
product without track term, relative error: 0.6075
mode area at damping 0.001 Ha: 0.011015 Ha^2
mode area at damping 0.0001 Ha: 0.011077 Ha^2
undamped equilibrium mode area: 0.011084 Ha^2
no test failed
```
